# The Local Virial Theorem and the Cremer-Kraka Energy-Density Criterion, part 2

The sign of an energy density $H$ is used to classify chemical bonds; the question is what that sign means. Hartree atomic units are used: $\hbar=m_e=e=1$, with the hartree written Eh in the tables.

The electron density is $\rho$. For real orbitals $\phi_k$ with occupation numbers $n_k$, the kinetic energy densities $G$ and $K$ and the stress tensor $\sigma$ are

$$G=\tfrac12\sum_k n_k|\nabla\phi_k|^2,\qquad K=-\tfrac12\sum_k n_k\phi_k\nabla^2\phi_k,$$

$$\sigma_{ij}=\tfrac12\sum_k n_k\left(\phi_k\,\partial_i\partial_j\phi_k-\partial_i\phi_k\,\partial_j\phi_k\right).$$

$V$ is the trace of $\sigma$, and $H=G+V$. Away from nuclei, any sufficiently smooth wavefunction obeys the identity

$$\tfrac14\nabla^2\rho=2G+V,\qquad H=-K .$$

In a stationary state $\nabla\cdot\sigma=-\mathbf F$, with $\mathbf F$ the force density on the electrons, and

$$V=\mathbf r\cdot\mathbf F+\nabla\cdot(\sigma\mathbf r),$$

where the last term is the surface term.

Let $v$ be the external potential, $T$ the kinetic energy, $V_{\rm tot}$ the attraction, electron repulsion and nuclear repulsion energies together, and $E=T+V_{\rm tot}$. For the exact state of a diatomic molecule with bond length $R$,

$$\int H\,d\mathbf r=-T=E+R\frac{dE}{dR}.$$

At a bond critical point (BCP) $\nabla\rho=0$, and $\rho$ is a minimum along the bond and a maximum across it. The Cremer-Kraka criterion reads $H$ there: $H<0$ indicates a shared interaction and $H>0$ a closed-shell one. With $q=-V/G$ for $G>0$, the classes are

- $q>2$: $\nabla^2\rho<0$ and $H<0$, shared by both signs;
- $1<q<2$: $\nabla^2\rho>0$ and $H<0$, mixed;
- $q<1$: $\nabla^2\rho>0$ and $H>0$, closed-shell.

The final table also lists an earlier example, two electrons in the trap $v=r^2/8$ with the exact ground state

$$\Psi\propto\left(1+\tfrac12r_{12}\right)e^{-(r_1^2+r_2^2)/4}$$

times a spin singlet, with $r_{12}=|\mathbf r_1-\mathbf r_2|$.

### What the sign means physically

Suppose that all orbitals obey one equation with a common, real, local potential $v_s$:

$$-\tfrac12\nabla^2\phi_k+v_s\phi_k=\varepsilon_k\phi_k .$$

This covers a single electron, and spin-restricted Kohn-Sham theory with a multiplicative potential. In spin-polarized Kohn-Sham theory each spin has its own potential, and the steps below apply to each spin separately. In the Kohn-Sham case $G$, $K$ and $H$ are those of the Kohn-Sham determinant, not of the interacting wavefunction. Multiply by $n_k\phi_k^*$, take the real part and sum. The kinetic terms add up to $K$, so

$$K=\sum_kn_k(\varepsilon_k-v_s)|\phi_k|^2 .$$

With $H=-K$ and the density-weighted orbital energy $\bar\varepsilon(\mathbf r)=\sum_kn_k\varepsilon_k|\phi_k|^2/\rho$,

$$H(\mathbf r)=\rho(\mathbf r)\left[v_s(\mathbf r)-\bar\varepsilon(\mathbf r)\right].$$

In this setting $H<0$ means that the point is classically allowed on the weighted average: $\bar\varepsilon$ lies above the potential there. $H>0$ means that $\bar\varepsilon$ lies below it. Neither sign speaks for each orbital separately. A core level can lie below the potential where $H<0$, and a valence level can lie above it where $H>0$. When all occupied orbitals share one energy, as with a single orbital, $\bar\varepsilon$ is that energy, and $H>0$ then says that the whole density at the point is a tunnelling tail.

The formula needs the orbital equation to hold at the point itself. Orbitals expanded in a finite basis satisfy it only in projection, so the two sides can differ: in the local density approximation with the 6-31G* basis, $H$ at the critical point of sodium chloride is $0.0064$ while $\rho(v_s-\bar\varepsilon)$ is $0.0021$ hartree/bohr$^3$, and for nitrogen the two are $-1.26$ and $-1.45$.

The chemical words add an interpretation. A shared bond is pictured as an allowed region between the atoms, and a closed-shell contact as a region that is forbidden on average. The sign of $H$ does not prove either picture, since the potential between two nuclei can be low merely because they are close.

With several occupied orbitals the formula does not in general carry over unchanged to Hartree-Fock theory, where the exchange operator is nonlocal and adds its own term. A single doubly occupied orbital is an exception: exchange then cancels half of the Coulomb potential of the density, and what is left is a local potential. The identity $H=-K$ holds in Hartree-Fock theory for any number of orbitals, because it needs no orbital equation.

An isolated hydrogen-like atom shows the simplest limit. For $\phi\propto e^{-\kappa r}$,

$$\nabla^2\phi=\phi''+\frac2r\phi'=\left(\kappa^2-\frac{2\kappa}r\right)\phi,\qquad H=\tfrac12n\left(\kappa^2-\frac{2\kappa}r\right)\phi^2 .$$

So $H$ is negative inside $r=2/\kappa$ and positive outside. That radius is the classical turning point, where $-\kappa/r=-\kappa^2/2$.

### One electron and two protons

H$_2^+$ tests the interpretation, because its orbital can be computed accurately at any bond length $R$. In the ground state the orbital is even along the axis and symmetric around it. Its gradient vanishes at the midpoint, so $G=0$ there and

$$H=V=\tfrac14\nabla^2\rho .$$

There is no mixed class at this point.

The midpoint is a bond critical point at every finite $R>0$. To see this, use $\xi=(r_a+r_b)/R$ and $\eta=(r_a-r_b)/R$, with $r_a,r_b$ the distances to the protons. The orbital factorizes as $L(\xi)M(\eta)$, with both factors positive in the ground state. With the electronic energy $\varepsilon$, $p^2=-\varepsilon R^2/2>0$ and a separation constant $A$,

$$\left[(1-\eta^2)M'\right]'=(A-p^2\eta^2)M,$$

$$\left[(\xi^2-1)L'\right]'=(p^2\xi^2-2R\xi-A)L .$$

Integrate the first equation over $-1\le\eta\le1$. The left side gives zero, so $A$ is the average of $p^2\eta^2$ with weight $M$, which is positive. At $\eta=0$, where $M'=0$, the equation reads $M''=AM>0$: the density has a minimum along the axis.

Integrate the second equation from $\xi=1$ to infinity. The left side again gives zero, so the quadratic on the right must change sign beyond $\xi=1$. It is negative at $\xi=0$ and has one positive root, so it is negative at $\xi=1$. There the equation reads $2L'=(p^2-2R-A)L<0$. Since $\xi$ grows as one moves off the axis, the density falls in both transverse directions.

At the midpoint each proton is at distance $R/2$, so $v=-4/R$ and

$$H=\left(-\frac4R-\varepsilon\right)\rho .$$

At the equilibrium distance, $v=-2.002811$ and $\varepsilon=-1.103337$ hartree, and $\rho=0.099322$ bohr$^{-3}$:

$$H=(-2.002811+1.103337)(0.099322)=-0.08934 .$$

At $R=4$ bohr the same arithmetic gives $(-1.000000+0.796085)(0.016083)=-0.00328$. At $R=8$ bohr it gives $(-0.500000+0.627570)(0.000378)=+0.000048$, all in hartree/bohr$^3$. The program obtains $H$ separately, from the orbital's second derivatives, and asserts agreement with the formula at these three distances.

At $R=8$ bohr $V$ itself is positive. Near the midpoint $G$ is small but not zero, so $|V|/G$ is large and would signal a shared bond, while $-V/G$ is large and negative and agrees with $H>0$.

The computed sign change lies at $R=5.843$ bohr. A leading-order estimate for large $R$ explains its size. An electron on one proton has energy $-\frac12$, and the other proton lowers it by $1/R$. Setting $-4/R=-\frac12-1/R$ gives $R=6$ bohr. The estimate neglects polarization and the splitting between the even and odd states.

This example also limits the chemical reading. At $5.843$ bohr the ion is still bound by $0.0134$ hartree relative to a hydrogen atom and a distant proton. By symmetry the electron still belongs equally to both protons. Beyond this distance the criterion says closed-shell, although there is one electron and no closed shell. The sign says that the midpoint has become classically forbidden. It does not measure binding, and it does not count shared electrons.

A crude orbital moves the border. The sum of two undistorted hydrogen orbitals $e^{-r_a}+e^{-r_b}$ has, at the midpoint, $\nabla^2\phi=(1-4/R)\phi$. It predicts the sign change at $R=4$ bohr, where the accurate $H$ is still negative. The identity is satisfied by both orbitals. An exact identity therefore does not protect the sign of $H$ from a poor wavefunction.

### The choice hidden in the stress tensor

The force balance fixes the divergence of $\sigma$, not $\sigma$ itself. For a constant $c$ add

$$\tau_{ij}=c\left(\partial_i\partial_j-\delta_{ij}\nabla^2\right)\rho .$$

Its divergence is $c(\partial_j\nabla^2\rho-\partial_j\nabla^2\rho)=0$, so no force changes. Its trace is $c(\nabla^2-3\nabla^2)\rho=-2c\nabla^2\rho$. With $G$ kept as it is, the new trace $V_c$ and energy density $H_c$ are

$$V_c=V-2c\nabla^2\rho,\qquad H_c=H-2c\nabla^2\rho,$$

$$2G+V_c=\left(\tfrac14-2c\right)\nabla^2\rho .$$

The integrals over all space are unchanged, but the local values are not. For $c=\frac18$ the right side vanishes, $V_c=-2G$ and $H_c=-G$. This energy density is never positive, and it cannot separate two classes of bonds.

The factor one quarter and the criterion therefore belong to the stress tensor defined in Part 1. That choice has the merit that $H=-K$, which leads to the classical turning point. It remains a choice. Values of $H$ from two programs can be compared only if both use the same one.

### Three molecules

The worked example uses restricted Hartree-Fock theory in the 6-31G* basis with spherical $d$ functions. Each bond length minimizes the energy at this level to within $0.001$ bohr, the tolerance of the search. The last digits of the values below depend on where the search stops: at the exact minimum carbon monoxide has $G=1.25138$ in place of $1.25165$. The lengths are quoted to $0.001$ bohr, while the values below belong to the unrounded lengths; at exactly $2.037$ bohr, for example, nitrogen has $G=0.61057$ in place of $0.61014$. The critical point is found as a zero of the slope of $\rho$ along the axis, and the signs of the three curvatures are asserted. Densities are in bohr$^{-3}$, Laplacians in bohr$^{-5}$ and energy densities in hartree/bohr$^3$.

**Nitrogen.** At $R=2.037$ bohr the critical point is at the centre, with $\rho=0.712$. From $G=0.61014$ and $V=-1.91061$,

$$2G+V=1.22028-1.91061=-0.69033,$$

$$H=0.61014-1.91061=-1.30047 .$$

The Laplacian from finite differences of the density is $-2.76130$, and a quarter of it is $-0.69033$. Here $q=3.13$: the bond is shared by both signs. In other units $H$ is about $-239$ eV/Å$^3$.

**Carbon monoxide.** At $R=2.104$ bohr the critical point lies $0.695$ bohr from carbon, hence about $1.41$ bohr from oxygen, with $\rho=0.500$. From $G=1.25165$ and $V=-2.06939$,

$$2G+V=2.50330-2.06939=0.43391,$$

$$H=1.25165-2.06939=-0.81774 .$$

A quarter of the Laplacian $1.73558$ is $0.43390$, equal within rounding. With $q=1.65$ the bond is in the mixed class. The Laplacian alone would place it with the closed-shell interactions. It is positive because $G$ is larger than the magnitude of $H$, as $\frac14\nabla^2\rho=G+H$ shows. $H$ is about $-150$ eV/Å$^3$.

**Sodium chloride.** At $R=4.530$ bohr the critical point lies $1.868$ bohr from sodium, with $\rho=0.0306$. From $G=0.04112$ and $V=-0.03442$,

$$2G+V=0.08224-0.03442=0.04782,$$

$$H=0.04112-0.03442=0.00670 .$$

A quarter of the Laplacian $0.19126$ is $0.04782$. With $q=0.837$ the interaction is closed-shell, and $H$ is about $+1.2$ eV/Å$^3$.

The small $H$ of sodium chloride is the difference of two larger numbers. An error of 1% in $V$ alone would shift it by $0.00034$, which is 5% of $H$. The choice of stress tensor matters more. $H_c$ vanishes at $c=H/(2\nabla^2\rho)=0.00670/0.38252=0.0175$ and is negative for larger $c$; at $c=\frac18$ it is $-G=-0.04112$.

The digits above belong to the 6-31G* calculation and serve to show the identity; they are not converged properties of the molecules. At nearly the same bond lengths the larger cc-pVTZ basis moves $\nabla^2\rho$ from $-2.76$ to $-3.91$ and $H$ from $-1.30$ to $-1.65$ for nitrogen, $\nabla^2\rho$ from $+1.74$ to $+0.91$ and $H$ from $-0.82$ to $-0.98$ for carbon monoxide, and $H$ from $0.0067$ to $0.0051$ for sodium chloride. The three classes stay the same.

The integrated relation gives a separate view of the basis. For nitrogen the integral of $H$ on a numerical grid is $-108.701$ hartree, equal to $-T$ at the printed precision. The total energy is $-108.943$ hartree. The difference of $0.242$ hartree is 0.22% of the total energy.

In a complete basis at the exact minimum this difference would vanish. Scaling all lengths by $1/\lambda$, nuclei included, turns the energy of a determinant into $\lambda^2T+\lambda V_{\rm tot}$. If the scaled determinants belong to the variational space, stationarity at zero nuclear force gives $2T+V_{\rm tot}=0$, hence $E=-T$. A fixed Gaussian basis does not contain the scaled orbitals. The difference therefore reflects the basis, together with any small force left at the computed bond length.

### Use in a program

Evaluate $G$ from orbital gradients and $V$ as the trace of $\sigma$ from orbital second derivatives. Obtain $\nabla^2\rho$ independently, from finite differences of $\rho$, and compare $\frac14\nabla^2\rho$ with $2G+V$. If $V$ is instead computed as $\frac14\nabla^2\rho-2G$, the comparison holds by construction and tests nothing.

For a single real orbital, $\rho=n\phi^2$ gives $\nabla\rho=2n\phi\nabla\phi$ and hence $G=\frac12n|\nabla\phi|^2=|\nabla\rho|^2/(8\rho)$, so the density fixes $G$. With several orbitals the value, gradient and Laplacian of $\rho$ at a point do not fix $G$: an orbital with a node at the point adds nothing to $\rho$ or $\nabla\rho$ there but adds $\frac12n|\nabla\phi|^2$ to $G$, and its share of $\nabla^2\rho$ can be offset by a change in the curvature of another orbital, which leaves $\rho$, $\nabla\rho$ and that orbital's part of $G$ as they were. One equation then contains two unknowns, and $H$ needs the one-matrix or a separate model for $G$.

Report $H$ together with $\nabla^2\rho$, $\rho$ and the level of theory. When $H$ is close to zero, repeat the calculation in a larger basis and with a better treatment of electron correlation before assigning a class. The identity reveals neither an error of the basis nor one of the method, and a larger basis reduces only the first.

## Calculated quantities

```
TRAP: two electrons, v = r^2/8, exact state
T = 0.664418, external energy = 0.888139 Eh
repulsion energy = 0.447443 Eh
integral of V = -1.328835 Eh
at r = 1.5 bohr: rho = 0.038557 bohr^-3
  force density F_r = -0.008320 Eh/bohr^4
  div of stress = 0.008320 Eh/bohr^4
  r.F = -0.012481, surface term = -0.012851 Eh/bohr^3
  G = 0.007364, V = -0.025331 Eh/bohr^3
  2G+V = -0.010603 Eh/bohr^3
  Laplacian/4 = -0.010603 bohr^-5
H2+: ground state
R = 3.0 bohr: -2T = -0.949770 Eh
  V_tot = -1.052448, R dE/dR = 0.102678 Eh
equilibrium R = 1.9972 bohr
  E = -0.602635, T = 0.602635 Eh
R = 1.9972 bohr: v_mid = -2.002811, eps = -1.103337 Eh
  rho = 0.099322 bohr^-3, H = V = -0.089338 Eh/bohr^3
R = 4.0000 bohr: v_mid = -1.000000, eps = -0.796085 Eh
  rho = 0.016083 bohr^-3, H = V = -0.003280 Eh/bohr^3
R = 8.0000 bohr: v_mid = -0.500000, eps = -0.627570 Eh
  rho = 0.000378 bohr^-3, H = V = 0.000048 Eh/bohr^3
H changes sign at R = 5.8429 bohr
  binding energy left there = 0.013440 Eh
MOLECULES: RHF/6-31G*, values at the BCP
N2: R = 2.037 bohr, BCP at 1.019 bohr from N
  rho = 0.71200 bohr^-3
  Laplacian = -2.76130 bohr^-5
  G = 0.61014, V = -1.91061 Eh/bohr^3
  H = -1.30047 Eh/bohr^3 = -238.807 eV/A^3
  -V/G = 3.1314 (no unit), class: shared
  integral of H = -108.701, -T = -108.701 Eh
  total energy = -108.943 Eh
CO: R = 2.104 bohr, BCP at 0.695 bohr from C
  rho = 0.49958 bohr^-3
  Laplacian = 1.73558 bohr^-5
  G = 1.25165, V = -2.06939 Eh/bohr^3
  H = -0.81775 Eh/bohr^3 = -150.164 eV/A^3
  -V/G = 1.6533 (no unit), class: mixed
NaCl: R = 4.530 bohr, BCP at 1.868 bohr from Na
  rho = 0.03058 bohr^-3
  Laplacian = 0.19126 bohr^-5
  G = 0.04112, V = -0.03442 Eh/bohr^3
  H = 0.00670 Eh/bohr^3 = 1.230 eV/A^3
  -V/G = 0.8372 (no unit), class: closed-shell
```
